# Transverse Momentum and the Tunnelling Barrier Between Unequal Masses: a program that tests the result

```python
"""
Result under test: an electron that keeps its transverse wavevector k_t on
passing from an electrode (isotropic mass M_E) into an oxide (isotropic mass
m_ox) meets, at fixed longitudinal energy E_long, the effective barrier
    U_eff = U + E_trans * (M_E/m_ox - 1),  E_trans = hbar^2 k_t^2 / (2 M_E).
Energies are in eV from the electrode band bottom, lengths in nm, masses in
free-electron masses, and C = hbar^2/(2 m0) in eV nm^2.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson, solve_ivp
from scipy.optimize import brentq
from scipy.special import digamma

C = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18
M_E, M_OX = 1.0, 0.2
E_F, PHI, D, V_OX = 5.0, 2.0, 3.0, 0.1
U0 = E_F + PHI
RATIO = M_E / M_OX


def effective_barrier(e_trans, m_ox):
    return U0 + e_trans * (M_E / m_ox - 1)


def transmission(e_long, e_trans, m_ox=M_OX, shifted=True):
    """Closed form for a rectangular barrier."""
    top = effective_barrier(e_trans, m_ox) if shifted else U0
    k = np.sqrt(M_E * e_long / C)
    kappa = np.sqrt(m_ox * (top - e_long) / C)
    a = kappa * M_E / (k * m_ox)
    return 1 / (1 + 0.25 * (a + 1 / a)**2 * np.sinh(kappa * D)**2)


def transmission_ode(e_long, e_trans, m_ox=M_OX):
    """Integrate the wave equation with total energy and conserved k_t."""
    energy = e_long + e_trans
    kt2 = M_E * e_trans / C
    k = np.sqrt(M_E * e_long / C)

    def rhs(z, y):
        # y = (phi, phi'/m); both are continuous at the interfaces
        return [m_ox * y[1], (U0 + C * kt2 / m_ox - energy) / C * y[0]]

    sol = solve_ivp(rhs, (D, 0.0), [1 + 0j, 1j * k / M_E],
                    method="DOP853", rtol=1e-10, atol=1e-12)
    phi, flux = sol.y[:, -1]
    incident = 0.5 * (phi + flux * M_E / (1j * k))
    return 1 / abs(incident)**2


# --- Two-dimensional box: electrode | oxide along z, periodic along x ---
BOX_L, BOX_B, BOX_U, PERIOD, NX, H = 1.0, 1.0, 2.0, 1.5, 5, 0.02


def box_states(corrugation):
    n = round((BOX_L + BOX_B) / H)
    edge = round(BOX_L / H)
    inv_mid = np.where(np.arange(n) < edge, 1 / M_E, 1 / M_OX)
    inv_node = 0.5 * (inv_mid[:-1] + inv_mid[1:])
    u_mid = np.where(np.arange(n) < edge, 0.0, BOX_U)
    u_node = 0.5 * (u_mid[:-1] + u_mid[1:])
    kin_z = C / H**2 * (np.diag(inv_mid[:-1] + inv_mid[1:])
                        - np.diag(inv_mid[1:-1], 1)
                        - np.diag(inv_mid[1:-1], -1))
    kx = 2 * np.pi * np.fft.fftfreq(NX, PERIOD / NX)
    dft = np.fft.fft(np.eye(NX)) / np.sqrt(NX)
    minus_dxx = (dft.conj().T @ np.diag(kx**2) @ dft).real
    x = np.arange(NX) * PERIOD / NX
    pot = np.outer(u_node, 1 + corrugation * np.cos(2 * np.pi * x / PERIOD))
    ham = (np.kron(kin_z, np.eye(NX))
           + np.kron(np.diag(C * inv_node), minus_dxx)
           + np.diag(pot.ravel()))
    levels, vecs = np.linalg.eigh(ham)
    waves = vecs.T.reshape(len(levels), n - 1, NX)
    weights = (abs(np.fft.fft(waves, axis=2))**2).sum(axis=1) / NX
    return levels, weights


def box_level(shift):
    """Lowest longitudinal level from matching, barrier raised by shift."""
    def mismatch(e):
        k = np.sqrt(M_E * e / C)
        kap = np.sqrt(M_OX * (BOX_U + shift - e) / C)
        return (k / np.tan(k * BOX_L) / M_E
                + kap / np.tanh(kap * BOX_B) / M_OX)
    return brentq(mismatch, 0.05, C / M_E * (np.pi / BOX_L)**2 - 1e-6)


levels, weights = box_states(0.0)
first = weights[:, 1] + weights[:, NX - 1]
box_2d = levels[np.where(first > 0.99)[0][0]]
box_et = C / M_E * (2 * np.pi / PERIOD)**2
box_shifted = box_et + box_level(box_et * (RATIO - 1))
box_plain = box_et + box_level(0.0)
assert abs(box_2d - box_shifted) < 1e-3      # grid error of second order
assert abs(box_2d - box_plain) > 1e-2
mix_flat = abs(1 - weights[0, 0])
mix_rough = abs(1 - box_states(0.3)[1][0, 0])
assert mix_flat < 1e-9 and mix_rough > 1e-6

# --- One electron at the Fermi energy with transverse energy ET ---
ET = 0.1
EL = E_F - ET
shift = effective_barrier(ET, M_OX) - U0
height_plain = U0 - EL
height_eff = height_plain + shift
kap_plain = np.sqrt(M_OX * height_plain / C)
kap_eff = np.sqrt(M_OX * height_eff / C)
t_plain = transmission_ode(EL, 0.0)
t_eff = transmission_ode(EL, ET)
assert abs(t_eff / transmission(EL, ET) - 1) < 1e-5
assert abs(t_plain / transmission(EL, 0.0) - 1) < 1e-5

# Sign of the effect at fixed longitudinal energy
gain_equal = transmission_ode(EL, ET, 1.0) / transmission_ode(EL, 0.0, 1.0)
gain_heavy = transmission_ode(EL, ET, 1.5) / transmission_ode(EL, 0.0, 1.5)
assert t_eff < t_plain and abs(gain_equal - 1) < 1e-5 and gain_heavy > 1.01

# A lighter oxide has the larger shift and yet the larger transmission
t_heavier = transmission_ode(EL, ET, 0.3)
shift_heavier = effective_barrier(ET, 0.3) - U0
assert shift > shift_heavier and t_eff > t_heavier

# Logarithmic slope; the tolerance covers the neglected prefactor
kap0 = np.sqrt(M_OX * PHI / C)
step = 0.005
slope_num = np.log(transmission_ode(E_F, step)
                   / transmission_ode(E_F, 0.0)) / step
slope_thick = -(RATIO - 1) * kap0 * D / PHI
assert abs(slope_num / slope_thick - 1) < 0.10


# --- Low-bias conductance per area ---
def over_transverse(func):
    return quad(func, 0, E_F, points=[0.1, 0.5, 1.5],
                epsabs=0, epsrel=1e-8, limit=300)[0]


int_t = over_transverse(lambda e: transmission(E_F - e, e))
int_plain = over_transverse(
    lambda e: transmission(E_F - e, e, shifted=False))
mean_et = over_transverse(lambda e: e * transmission(E_F - e, e)) / int_t
mean_et_thick = PHI / (RATIO * kap0 * D)
quantum = sc.e**2 / sc.h
G = quantum / np.pi * M_E / (2 * C) * int_t * 1e14      # S/cm^2
side = 40.0
q = 2 * np.pi / side * np.arange(-38, 39)
et_grid = C / M_E * (q[:, None]**2 + q[None, :]**2)
et_grid = et_grid[et_grid < E_F]
G_sum = (2 * quantum / side**2
         * transmission(E_F - et_grid, et_grid).sum() * 1e14)
assert abs(G_sum / G - 1) < 1e-4

k_f = np.sqrt(M_E * E_F / C)
a0 = kap0 * M_E / (k_f * M_OX)
prefactor = 16 / (a0 + 1 / a0)**2
cone0 = np.exp(-2 * kap0 * D) * (kap0 / (2 * D) + 1 / (4 * D**2))
G_thick = quantum / np.pi * prefactor * cone0 * 1e14
overstated = int_plain / int_t
assert abs(G_thick / G - 1) < 0.10       # prefactor frozen at k_t = 0
assert abs(mean_et / mean_et_thick - 1) < 0.15      # leading order only
assert abs(overstated / RATIO - 1) < 0.05
J = G * V_OX

# --- Sizes of neglected effects, from the WKB exponent ---
K_GRID = np.linspace(0, 9, 1801)


def wkb_cone(profile, kt_weight=1.0):
    """Integral of k_t exp(-2 int kappa dz); profile = U(z) - E."""
    p = np.atleast_1d(profile)[:, None]
    kap2 = M_OX * p / C + kt_weight * K_GRID**2
    action = 2 * D * np.sqrt(np.maximum(kap2, 0)).mean(axis=0)
    return simpson(K_GRID * np.exp(-action), x=K_GRID)


base = wkb_cone(PHI)
assert abs(base / cone0 - 1) < 1e-5

GAP, EPS_OPT, BREAKDOWN, T_USE = 6.0, 4.0, 4.0, 400.0
f_gap = wkb_cone(PHI * (1 - PHI / GAP)) / base

s = (np.arange(1000) + 0.5) / 1000
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9       # eV nm


def image_energy(u):
    return coulomb / (4 * EPS_OPT * D) * (
        2 * np.euler_gamma + digamma(u) + digamma(1 - u))


n_img = np.arange(1, 4001)
z_test = 0.3 * D
image_sum = 0.5 * coulomb / EPS_OPT * (
    np.sum(1 / (n_img * D) - 1 / (2 * n_img * D - 2 * z_test)
           - 1 / (2 * n_img * D + 2 * z_test)) - 1 / (2 * z_test))
assert abs(image_sum - image_energy(0.3)) < 1e-6
f_image = wkb_cone(PHI + image_energy(s)) / base

nodes, gw = np.polynomial.legendre.leggauss(8)
window = 0.5 * V_OX * (nodes - 1)
f_bias = 0.5 * sum(w * wkb_cone(PHI - V_OX * s - e)
                   for w, e in zip(gw, window)) / base

kT = sc.k * T_USE / sc.e
e_th = np.linspace(-15 * kT, 15 * kT, 241)
thermal = 1 / (4 * kT * np.cosh(e_th / (2 * kT))**2)
f_temp = simpson(thermal * np.array([wkb_cone(PHI - e) for e in e_th]),
                 x=e_th) / base
richardson = 4 * np.pi * sc.e * sc.m_e * M_OX * sc.k**2 / sc.h**3 * 1e-4
J_over = (richardson * T_USE**2 * np.exp(-PHI / kT)
          * (1 - np.exp(-V_OX / kT)))
f_aniso = wkb_cone(PHI, 1 / 1.3) / base
f_scatter = E_F * transmission(E_F, 0.0) / int_t
field = V_OX / D * 10                                   # MV/cm

print(f"electrode mass, oxide mass: {M_E:.2f}, {M_OX:.2f} m0")
print(f"mass ratio electrode/oxide: {RATIO:.2f}")
print(f"Fermi energy above band bottom: {E_F:.2f} eV")
print(f"barrier above Fermi level: {PHI:.2f} eV")
print(f"oxide edge above electrode band bottom: {U0:.2f} eV")
print(f"oxide thickness: {D:.2f} nm; oxide voltage: {V_OX:.2f} V")
print(f"hbar^2/(2 m0): {C:.6f} eV nm^2")
print(f"2D box, transverse energy: {box_et:.4f} eV")
print(f"2D box, level by diagonalization: {box_2d:.5f} eV")
print(f"2D box, level from shifted barrier: {box_shifted:.5f} eV")
print(f"2D box, level from unshifted barrier: {box_plain:.5f} eV")
print(f"k_t mixing, uniform barrier: below 1e-9 is {mix_flat < 1e-9}")
print(f"k_t mixing, barrier corrugated by 30%: {mix_rough:.1e}")
print(f"electron: E_t = {ET:.2f} eV, E_z = {EL:.2f} eV")
print(f"barrier shift: {shift:.3f} eV")
print(f"barrier above E_z, without shift: {height_plain:.3f} eV")
print(f"barrier above E_z, with shift: {height_eff:.3f} eV")
print(f"decay constant without shift: {kap_plain:.4f} 1/nm")
print(f"decay constant with shift: {kap_eff:.4f} 1/nm")
print(f"transmission without shift: {t_plain:.3e}")
print(f"transmission with shift: {t_eff:.3e}")
print(f"transmission ratio with/without: {t_eff / t_plain:.4f}")
print(f"same ratio, oxide mass 1.0 m0: {gain_equal:.4f}")
print(f"same ratio, oxide mass 1.5 m0: {gain_heavy:.4f}")
print(f"oxide mass 0.3 m0: shift {shift_heavier:.3f} eV")
print(f"oxide mass 0.3 m0: transmission {t_heavier:.3e}")
print(f"slope d ln T/dE_t, wave equation: {slope_num:.2f} 1/eV")
print(f"slope d ln T/dE_t, thick barrier: {slope_thick:.2f} 1/eV")
print(f"decay constant at E_F, k_t = 0: {kap0:.4f} 1/nm")
print(f"exponent 2 kappa0 d: {2 * kap0 * D:.3f}")
print(f"matching ratio a: {a0:.4f}; prefactor: {prefactor:.4f}")
print(f"mean E_t of tunnelling electrons: {mean_et:.4f} eV")
print(f"mean E_t, leading estimate: {mean_et_thick:.4f} eV")
print(f"mean barrier shift: {mean_et * (RATIO - 1):.4f} eV")
print(f"conductance, integral: {G:.4f} S/cm^2")
print(f"conductance, sum over states: {G_sum:.4f} S/cm^2")
print(f"conductance, thick-barrier formula: {G_thick:.4f} S/cm^2")
print(f"current density: {J:.4f} A/cm^2")
print(f"current overstated if shift omitted: factor {overstated:.3f}")
print(f"rough inputs: gap {GAP:.1f} eV, optical eps {EPS_OPT:.1f}")
print(f"neglected, two-band oxide dispersion: factor {f_gap:.1f}")
print(f"image lowering at mid-oxide: {-image_energy(0.5):.4f} eV")
print(f"neglected, image force (rough WKB; wave result depends on cutoff): factor {f_image:.2f}")
print(f"neglected, finite bias: factor {f_bias:.4f}")
print(f"neglected, temperature {T_USE:.0f} K: factor {f_temp:.4f}")
print(f"over-barrier (Richardson, no reflection)/tunnel current, {T_USE:.0f} K: {J_over / J:.1e}")
print(f"transverse oxide mass 30% heavier: factor {f_aniso:.3f}")
print(f"all Fermi electrons at normal-incidence T: factor {f_scatter:.0f}")
print(f"oxide field: {field:.3f} MV/cm")
print(f"field / rough breakdown {BREAKDOWN:.1f} MV/cm: "
      f"{field / BREAKDOWN:.3f}")
print("done: every assertion held")
```

It prints:

```
electrode mass, oxide mass: 1.00, 0.20 m0
mass ratio electrode/oxide: 5.00
Fermi energy above band bottom: 5.00 eV
barrier above Fermi level: 2.00 eV
oxide edge above electrode band bottom: 7.00 eV
oxide thickness: 3.00 nm; oxide voltage: 0.10 V
hbar^2/(2 m0): 0.038100 eV nm^2
2D box, transverse energy: 0.6685 eV
2D box, level by diagonalization: 1.01495 eV
2D box, level from shifted barrier: 1.01500 eV
2D box, level from unshifted barrier: 0.99919 eV
k_t mixing, uniform barrier: below 1e-9 is True
k_t mixing, barrier corrugated by 30%: 8.4e-05
electron: E_t = 0.10 eV, E_z = 4.90 eV
barrier shift: 0.400 eV
barrier above E_z, without shift: 2.100 eV
barrier above E_z, with shift: 2.500 eV
decay constant without shift: 3.3202 1/nm
decay constant with shift: 3.6226 1/nm
transmission without shift: 7.741e-09
transmission with shift: 1.176e-09
transmission ratio with/without: 0.1519
same ratio, oxide mass 1.0 m0: 1.0000
same ratio, oxide mass 1.5 m0: 1.5308
oxide mass 0.3 m0: shift 0.233 eV
oxide mass 0.3 m0: transmission 2.570e-11
slope d ln T/dE_t, wave equation: -20.06 1/eV
slope d ln T/dE_t, thick barrier: -19.44 1/eV
decay constant at E_F, k_t = 0: 3.2402 1/nm
exponent 2 kappa0 d: 19.441
matching ratio a: 1.4142; prefactor: 3.5556
mean E_t of tunnelling electrons: 0.0434 eV
mean E_t, leading estimate: 0.0412 eV
mean barrier shift: 0.1737 eV
conductance, integral: 8.6098 S/cm^2
conductance, sum over states: 8.6098 S/cm^2
conductance, thick-barrier formula: 8.9739 S/cm^2
current density: 0.8610 A/cm^2
current overstated if shift omitted: factor 4.921
rough inputs: gap 6.0 eV, optical eps 4.0
neglected, two-band oxide dispersion: factor 29.2
image lowering at mid-oxide: 0.0832 eV
neglected, image force (rough WKB; wave result depends on cutoff): factor 5.44
neglected, finite bias: factor 1.0098
neglected, temperature 400 K: factor 1.0456
over-barrier (Richardson, no reflection)/tunnel current, 400 K: 2.7e-19
transverse oxide mass 30% heavier: factor 1.300
all Fermi electrons at normal-incidence T: factor 120
oxide field: 0.333 MV/cm
field / rough breakdown 4.0 MV/cm: 0.083
done: every assertion held
```
